# Does Hafnia Donate the Oxygen That Grows Interfacial Silica?

**Q:** I anneal a hafnia film on silicon and the silica layer between them grows thicker. Hafnia is an oxide, it touches the place where the oxygen is needed, and silicon oxidizes readily. I conclude that the hafnia gave up the oxygen. What is wrong with that?

**A:** The conclusion may be right about where the atoms came from and still wrong about what lost oxygen. An atom can leave the hafnia at the bottom while another enters at the top. To separate the two questions, first suppose that nothing enters, and count. How much new silica do you have in mind, and how thick is the hafnia?

**Q:** Say 0.5 nm of added silica under 2 nm of hafnia that starts as HfO$_2$. How do I turn thicknesses into atoms?

**A:** A material of mass density $\rho$ and molar mass $M$ contains $\rho/M$ moles of formula units per volume, so the number density is

$$n=\frac{\rho N_A}{M}.$$

I take rough densities of 2.2 g/cm³ for silica and 9.7 g/cm³ for hafnia. With molar masses of 60.083 and 210.488 g/mol, they give $n_s=2.205\times10^{22}$ cm$^{-3}$ for SiO$_2$ and $n_h=2.775\times10^{22}$ cm$^{-3}$ for HfO$_2$.

Each SiO$_2$ unit needs two oxygen atoms. A silica layer of thickness $t_s$ therefore demands, per area,

$$N_O=2n_st_s=2(2.205\times10^{22})(0.5\times10^{-7})=2.205\times10^{15}\ \text{cm}^{-2}.$$

Each HfO$_2$ unit has one hafnium atom, so the film of initial thickness $t_h$ contains

$$N_{Hf}=n_ht_h=(2.775\times10^{22})(2\times10^{-7})=5.550\times10^{15}\ \text{cm}^{-2}.$$

**Q:** Then the film has twice that much oxygen, $1.110\times10^{16}$ cm$^{-2}$. That looks like plenty.

**A:** It is enough in number, but the demand is a sizeable share of it:

$$q=\frac{N_O}{2N_{Hf}}=0.199.$$

Write the composition as HfO$_x$, where $x$ is averaged over the film. Let the film start at $x_0$, and let a fraction $f$ of the oxygen it delivers be replaced from elsewhere. Hafnium neither enters nor leaves. The oxygen left is the initial amount, minus the delivery, plus the replacement:

$$xN_{Hf}=x_0N_{Hf}-N_O+fN_O.$$

Dividing by $N_{Hf}$ gives

$$x=x_0-(1-f)\frac{N_O}{N_{Hf}}.$$

For your closed film, $x_0=2$ and $f=0$, so

$$x=2-\frac{2.205}{5.550}=1.603.$$

One oxygen atom in five would be missing. The film would be near HfO$_{1.6}$, not slightly imperfect HfO$_2$.

**Q:** How much does that depend on the densities you chose?

**A:** Taking 2.3 g/cm³ for silica and 8.5 g/cm³ for hafnia lowers $x$ to 1.53. Taking 2.2 and 10.0 g/cm³ raises it to 1.61. The second decimal therefore has little meaning, but the large deficit remains.

Thickness matters more. With the silica held at 0.5 nm, the deficit varies as $1/t_h$: a closed 3 nm film would end at 1.74 and a closed 5 nm film at 1.84. Replenishment matters as well. If half the delivered oxygen is replaced in the 2 nm film, $x$ is 1.80; if all of it is replaced, $x$ is 2.

**Q:** Could the film have started with extra oxygen?

**A:** Yes, and that would be real donation. An initial excess of 0.05 oxygen per hafnium can be spent before the film falls below HfO$_2$. The silica it supports is

$$\frac{0.05\,N_{Hf}}{2n_s}=0.063\ \text{nm}.$$

To supply all 0.5 nm this way, the film would have to start with an excess of about 0.40 oxygen per hafnium.

**Q:** So the counting proves that hafnia cannot be the source?

**A:** No. Counting says what your explanation implies; it does not forbid HfO$_{1.6}$. For that we need the energy of moving an oxygen atom from hafnia to silica.

Measure both oxides from the same reference, half an O$_2$ molecule. Removing an oxygen atom from hafnia and leaving a neutral vacancy costs roughly 6.0 eV. Using that oxygen to turn silicon into silica returns roughly 4.7 eV. The reference cancels, and the net cost is

$$\Delta E=6.0-4.7=1.3\ \text{eV}.$$

Silicon does bind oxygen strongly, but in this comparison hafnia holds it more strongly.

**Q:** At 1273 K heat can pay some of that cost. How many vacancies would form?

**A:** Consider $N$ equivalent oxygen sites, $n$ of them vacant, and neglect interactions between vacancies. Also neglect any entropy change other than that of arranging them. The free energy relative to the perfect film is

$$G(n)=n\Delta E-kT\ln\frac{N!}{n!(N-n)!}.$$

For large numbers, $\ln m!\simeq m\ln m-m$. The linear terms cancel, because $-N+n+(N-n)=0$, and

$$G=n\Delta E-kT\left[N\ln N-n\ln n-(N-n)\ln(N-n)\right].$$

Differentiate at fixed $N$. The derivative of $-n\ln n$ is $-\ln n-1$, and that of $-(N-n)\ln(N-n)$ is $\ln(N-n)+1$. Equilibrium therefore requires

$$0=\Delta E-kT\ln\frac{N-n}{n}.$$

With $y=n/N$, this becomes $(1-y)/y=e^{\Delta E/kT}$, or

$$y=\frac{1}{1+e^{\Delta E/kT}}.$$

At 1273 K, $kT=0.1097$ eV, and the vacancy fraction is $7\times10^{-6}$. A vacant fraction $q$ corresponds to 0.5 nm of silica, so $y$ corresponds to

$$t_s\frac{y}{q}=(0.5\ \text{nm})\frac{7.13\times10^{-6}}{0.1986}=1.8\times10^{-5}\ \text{nm}.$$

That is a tiny fraction of an atomic layer.

**Q:** Your energies are rough, and $y$ depends on them exponentially. Could that rescue my explanation?

**A:** Lower the cost by 0.5 eV, to 0.8 eV. The vacancy fraction rises about a hundredfold, to $6.8\times10^{-4}$, but the silica obtained is still only 0.0017 nm.

We can also ask what cost would be needed. Setting $y=q$ in the equilibrium condition gives

$$\Delta E_{\rm needed}=kT\ln\frac{1-q}{q}=0.153\ \text{eV}.$$

The assumed cost exceeds this by about 1.15 eV. If the neglected entropy were to close the gap, it would have to contribute about $1.15/0.1097\simeq10.5$ units of $k$ per vacancy.

Do not read 0.153 eV as a precise threshold for a real film. With one site in five vacant, many vacancies are neighbours and the independent-site model is poor. The number shows how far isolated vacancies are from supplying your silica.

**Q:** You assumed neutral vacancies. A vacancy could give two electrons to the silicon. Would that not make it cheaper?

**A:** It can lower the cost of the first vacancies. But each transfer leaves charge $+2e$ in the hafnia and $-2e$ in the silicon, and the resulting field opposes further transfer. If all the required vacancies did this, the charge per area would be

$$\sigma=2eN_O=707\ \mu\text{C/cm}^2.$$

Spread the positive charge uniformly through the hafnia, and put the compensating electrons at the silicon surface. The field above the film is then zero. By Gauss's law, the displacement in the silica has magnitude $\sigma$, since all the positive charge lies on one side of it. At height $u$ above the silica, the charge still overhead is $\sigma(1-u/t_h)$, and this is the displacement there.

Dividing by the permittivities $\epsilon_s$ and $\epsilon_h$ gives the fields, and integrating them gives the potential drop:

$$V=\frac{\sigma t_s}{\epsilon_s}+\frac{\sigma}{\epsilon_h}\int_0^{t_h}\left(1-\frac{u}{t_h}\right)du
=\sigma\left(\frac{t_s}{\epsilon_s}+\frac{t_h}{2\epsilon_h}\right).$$

The integral is $t_h-t_h/2=t_h/2$, which accounts for the factor of two. For relative permittivities of 3.9 and 20, the silica field would be about 2000 MV/cm and the potential drop about 140 V, counting only the new silica. Any silica already present would add to the drop. A thin silica layer breaks down at roughly 15 MV/cm, so this state is not available.

**Q:** How much silica could I get before breakdown?

**A:** At the breakdown field $E_b$, the silica can separate a charge $\epsilon_sE_b$. With $2e$ per vacancy, the vacancy density is

$$N_V=\frac{\epsilon_sE_b}{2e}=1.6\times10^{13}\ \text{cm}^{-2}.$$

Each vacancy has released one oxygen atom, and each SiO$_2$ unit takes two. The silica thickness is therefore $N_V/(2n_s)=0.0037$ nm. This is an electrostatic ceiling within the model when all the electrons go to the silicon, not a prediction that so many vacancies form. A gate that shares the charge, with the hafnia field limited to 5 MV/cm, would raise it to about 0.01 nm.

**Q:** What if the electrons go to a metal gate instead?

**A:** The silica is then relieved, but the same charge must be separated across the hafnia's upper face. The peak hafnia field would be $\sigma/\epsilon_h$, about 400 MV/cm, which is again far too large. Sharing the electrons equally between gate and silicon would still leave about 1000 MV/cm in the silica. If the electrons stay trapped at the vacancies, the hafnia is neutral locally and this field limit does not apply, but the electrons have not gained the lower levels in the silicon that made your proposal attractive.

**Q:** Suppose I mark every oxygen atom originally in the hafnia, and then find those marked atoms in the new silica. Surely that would prove that hafnia was the donor?

**A:** It would prove their origin, not a net loss. Let every atom delivered to the silica be replaced at once by an unmarked atom from outside. The film stays HfO$_2$ by assumption. We can still ask which atoms reach the silica.

In one limit, atoms move in single file. The new ones queue behind the old ones, so as long as $q<1$ every delivered atom is marked.

In the opposite limit, the film is well mixed. Let it hold $N$ oxygen atoms, of which $m$ are marked after $s$ deliveries. The next atom delivered is marked with probability $m/N$, and its replacement is unmarked. Hence

$$\frac{dm}{ds}=-\frac{m}{N},\qquad m=Ne^{-s/N}.$$

After $s=qN$ deliveries, $N-m=N(1-e^{-q})$ marked atoms have left. Dividing by the $qN$ atoms delivered gives the marked share

$$F=\frac{1-e^{-q}}{q}.$$

For $q=0.199$ this is 91%. So at least nine tenths of the oxygen in your new silica came from the hafnia in both limits, although the hafnia lost none overall.

**Q:** Real atoms neither queue perfectly nor mix perfectly.

**A:** A simple intermediate case is a lattice of eight layers. A vacancy appears at a random site beside the silica, hops at random among neighbouring sites, and is filled by a new atom when it reaches the outer face. In simulation, 99.8% of the delivered atoms were original; other random runs and lattices of 4 to 16 layers give 99.6 to 99.8%. The value depends on immediate filling at the outer face. If a vacancy attempting to leave is filled with probability 0.1 or 0.01, it wanders longer and mixes the film, and the share falls to about 99% or 92%, approaching the well-mixed value.

A reason for so high a share can be seen from the net motion. Each vacancy climbs through eight layers, so the atoms together make eight net steps downward. With $q$ vacancies per site, this is $8q\simeq1.6$ net steps per site, counting the steps of atoms since delivered; the atoms still in the film have moved down about 1.3 layers on average. Random hopping adds a spread of about 2 layers, which is larger than this drift, but both are well short of eight layers. When growth stops, the new atoms lie about 2 layers deep on average, and fewer than one in ten is in the lower half of the film.

This result belongs to transport by exchange with lattice atoms throughout the film, with no exchange with the gas beyond the replacement itself. If the vacancies were confined to fast paths holding a tenth of the oxygen, the marked share would fall to about one half. In the well-mixed film, five extra exchanges with the gas per delivery would lower it to about 60%. If oxygen crossed through interstitial sites without exchanging, the marked share could be close to zero. Marked atoms therefore tell you where the delivered oxygen began, but a high marked share does not by itself identify the route. The film's oxygen balance tells you whether the hafnia had a net loss.

**Q:** Replacement needs an outside supply. Is there enough oxygen in a nominally inert anneal?

**A:** The number of atoms needed is small, so start with a lower bound on the pressure. For a gas of number density $n_g$ and molecular mass $m_g$, the rate at which molecules strike unit area is

$$J=n_g\int_0^\infty v\sqrt{\frac{m_g}{2\pi kT_g}}\,e^{-m_gv^2/2kT_g}\,dv
=n_g\sqrt{\frac{kT_g}{2\pi m_g}}.$$

The last step uses $\int_0^\infty ve^{-av^2}dv=1/(2a)$ with $a=m_g/2kT_g$. Substituting $n_g=p/kT_g$ gives

$$J=\frac{p}{\sqrt{2\pi m_gkT_g}}.$$

Each O$_2$ molecule brings two atoms. If a fraction $\alpha$ of the arrivals is taken up during a time $\tau$, the supply equals the demand when $2\alpha J\tau=N_O$, or

$$p=\frac{N_O\sqrt{2\pi m_gkT_g}}{2\alpha\tau}.$$

For gas at 300 K, $\alpha=10^{-3}$ and $\tau=10$ s, the pressure is $3\times10^{-4}$ Torr, or 0.4 parts per million of one atmosphere. The uptake probability is a chosen value, and $p$ varies inversely with it. This is a lower bound, valid when the gas at the surface is not depleted, as in a low-pressure ambient; gas at 1273 K doubles it to about 0.8 ppm. In a carrier gas at one atmosphere the oxygen must diffuse to the wafer, and at 0.4 ppm the demand equals all the O$_2$ in a column about 1.1 m high. Stagnant gas then needs about 30 ppm for 10 s, and diffusion across a 5 mm boundary layer needs about 5 to 10 ppm. In that regime $p$ no longer varies inversely with $\alpha$. Slow transport through the film would raise the pressure further. The estimate shows that a trace pressure can deliver enough atoms, not that it was the source in your anneal. It also assumes that the arriving oxygen ends up in silica. At 1273 K and such low oxygen pressures, exposed silicon can instead lose SiO gas.

**Q:** How close is this example to a real gate stack?

**A:** A hafnia film of about 2 nm over a silica-like layer of 0.5 to 1 nm is in the regime of high-permittivity transistor gates, and anneals near 1000 °C are used in some process flows. Ten seconds is long compared with a spike anneal; at 1 s, the impingement bound rises tenfold, to about 4 ppm, and a stagnant carrier gas at one atmosphere would need about 100 ppm. A gate metal may also cover the hafnia, so that oxygen has to come through the metal, from its edges or from oxygen stored in it. The closed-film assumption is then uncertain in both directions. Half replenishment moves $x$ from 1.60 to 1.80, whereas a gate that also takes oxygen moves it below 1.60.

There is a chemical limit too. I have excluded hafnium silicide formation and the escape of SiO gas. In a hot, oxygen-poor anneal they can open other routes for reducing hafnia, and the energy estimate for isolated vacancies does not cover them.

**Q:** In oxygen scavenging, a reactive gate makes the silica thinner. Is hafnia then an oxygen acceptor?

**A:** It can be a passage in that direction as well. Let the gate take $N_G$ oxygen atoms per area from the hafnia, and let the silica return $N_S$ to it. The same balance gives

$$x=x_0-\frac{N_G-N_S}{N_{Hf}}.$$

If $N_S=N_G$, the silica loses oxygen, the gate gains it, and $x$ does not change. If the silica cannot refill the film fast enough, the hafnia is depleted.

The energies show why refilling is favoured. Moving oxygen from hafnia to silica cost 1.3 eV, so moving it from silica into an existing neutral vacancy releases 1.3 eV. For the whole transfer from silica to gate to be downhill in energy, the gate must bind oxygen by more than the 4.7 eV per atom that silica gives up. This condition neglects entropy, and it says nothing about the rate.

**Q:** Then what should I measure before calling hafnia the donor?

**A:** Measure the change in the film's O/Hf ratio together with the change in silica thickness. For your dimensions, a closed donor starting at HfO$_2$ has to end near HfO$_{1.6}$. If a film that started at HfO$_2$ is still close to that composition, most of the oxygen was supplied or replaced from elsewhere, even if the atoms in the silica once belonged to the hafnia. If the film is depleted, check the gate before assigning the loss to silica, because the gate may have taken the oxygen. The numerical output below lists the inputs and results for this example.

## Calculated quantities

```
Silica density (rough input): 2.2 g/cm3
Hafnia density (rough input): 9.7 g/cm3
Molar mass SiO2: 60.083 g/mol
Molar mass HfO2: 210.488 g/mol
New silica thickness: 0.5 nm
Initial hafnia thickness: 2.0 nm
SiO2 unit density: 2.205e+22 cm^-3
HfO2 unit density: 2.775e+22 cm^-3
Oxygen demand: 2.205e+15 atoms/cm2
Hf in film: 5.550e+15 atoms/cm2
Oxygen initially in film: 1.110e+16 atoms/cm2
Fraction of film oxygen demanded, q: 0.1986
Closed-film x: 1.603 O/Hf
Half-replenished x: 1.801 O/Hf
Closed 3 nm film x: 1.735 O/Hf
Closed 5 nm film x: 1.841 O/Hf
x for densities SiO2 2.3, HfO2 8.5 g/cm3: 1.526 O/Hf
x for densities SiO2 2.2, HfO2 10.0 g/cm3: 1.615 O/Hf
Chosen initial excess: 0.05 O/Hf
Silica from that excess: 0.063 nm
Anneal temperature: 1273 K
Thermal energy kT: 0.1097 eV
Neutral vacancy energy (rough input): 6.0 eV
Silica energy gain per O (rough input): 4.7 eV
Net transfer cost: 1.3 eV
Equilibrium vacancy fraction: 7.13e-06
Silica from neutral vacancies: 1.80e-05 nm
Lower trial cost: 0.8 eV
Vacancy fraction at lower cost: 6.80e-04
Silica at lower cost: 1.71e-03 nm
Cost that would permit closed-film x: 0.153 eV
Relative permittivity SiO2: 3.9
Relative permittivity HfO2: 20.0
Charge if all vacancies are 2+: 706.6 uC/cm2
Resulting silica field: 2046 MV/cm
Resulting peak hafnia field: 399 MV/cm
Resulting potential drop: 142 V
Silica breakdown field (rough input): 15 MV/cm
Charged vacancies at breakdown: 1.62e+13 cm^-2
Silica from charged vacancies: 0.0037 nm
Original-atom share, single file: 100.0 %
Original-atom share, vacancy walk: 99.8 %
Original-atom share, well mixed: 90.7 %
Vacancy-walk lattice layers: 8
Gas temperature: 300 K
Chosen supply time: 10 s
Chosen O2 uptake probability: 1.0e-03
O2 pressure that meets demand: 3.08e-04 Torr
Same O2 share of 1 atm: 0.40 ppm
```
